# Can cobalt reduce silicon dioxide? Enthalpy and Gibbs energy

A cobalt film is deposited on silicon to make a silicide contact. A thin layer of SiO2 has been left on the surface. The question is whether cobalt can remove it by forming CoO and Co2Si.

**Data.** The formation enthalpies at 298 K, per mole of formula units, are:

- SiO2: −911 kJ/mol
- CoO: −238 kJ/mol
- Co2Si: −116 kJ/mol

A formation enthalpy is counted from the elements in their standard states, so solid Co and solid Si have the value zero. A positive reaction enthalpy means that heat is taken up. All substances are treated as pure solids at atmospheric pressure. Use \(R=8.314\) J/(mol K).

## Part (a)

**Question.** Balance the reaction for one mole of SiO2 and find its enthalpy, in kJ/mol and in eV per SiO2 unit.

**Answer.** Let one SiO2 react with \(a\) Co to give \(b\) CoO and \(c\) Co2Si. Each element must be conserved:

\[
\text{O}: 2=b,\qquad \text{Si}: 1=c,\qquad \text{Co}: a=b+2c=4 .
\]

The reaction is therefore

\[
\mathrm{SiO_2+4\,Co\;\rightarrow\;2\,CoO+Co_2Si}.
\]

Enthalpy is a function of state, so the heat of reaction does not depend on the path. Take a path through the elements. First, SiO2 is split into Si and O2, which is its formation run backwards and costs \(+911\) kJ. Then the elements are combined:

\[
\begin{aligned}
\mathrm{SiO_2}&\rightarrow \mathrm{Si+O_2} & &+911\ \text{kJ},\\
\mathrm{2\,Co+O_2}&\rightarrow \mathrm{2\,CoO} & &2(-238)=-476\ \text{kJ},\\
\mathrm{2\,Co+Si}&\rightarrow \mathrm{Co_2Si} & &-116\ \text{kJ}.
\end{aligned}
\]

Adding the three lines cancels Si and O2 and leaves the balanced reaction. Its enthalpy is

\[
\Delta H=911-476-116=+319\ \text{kJ per mole of SiO}_2 .
\]

One eV per formula unit equals \(96.485\) kJ/mol, so this is \(319/96.485=3.31\) eV per SiO2 unit. The reaction is endothermic.

The factor 2 belongs to CoO because its formation enthalpy is given per mole of CoO, while two moles are formed. The value for Co2Si is used once because it is given per formula unit, not per atom.

## Part (b)

**Question.** Separate the enthalpy into the cost of reducing the oxide and the return from forming the silicide. How negative would the formation enthalpy of the metal oxide have to be, per mole of O, for the total to vanish? What changes if cobalt can also reach bare silicon?

**Answer.** The first two lines of the path in part (a) add up to reduction alone:

\[
\mathrm{SiO_2+2\,Co\rightarrow Si+2\,CoO},\qquad 911-476=+435\ \text{kJ}.
\]

Silicide formation then returns 116 kJ, about a quarter of that cost. The reaction is uphill because oxygen is bound more strongly in SiO2 than in CoO, and the silicide does not make up the difference.

Replace the CoO value by an unknown \(h\), keeping the stoichiometry and the silicide term fixed. The total vanishes when

\[
2h-116+911=0
\quad\Rightarrow\quad
h=-\frac{795}{2}=-397.5\ \text{kJ per mole of O}.
\]

CoO, at \(-238\) kJ/mol, misses this value by \(159.5\) kJ/mol. Two oxygen atoms per SiO2 turn that shortfall into \(2\times159.5=319\) kJ, as they must.

Now start from 4 Co, one SiO2 and one bare Si, and compare two outcomes:

- The metal leaves the oxide alone and two Co react with the bare Si. The enthalpy changes by \(-116\) kJ, with two Co left over.
- The metal reduces the oxide and the bare Si is left over. The enthalpy changes by \(+319\) kJ.

The second outcome lies \(319-(-116)=435\) kJ above the first. As long as bare Si is within reach, the silicide return is no argument for attacking the oxide, since it can be had without doing so. Once the bare Si is used up, further Co2Si must take its silicon from the oxide. With CoO as the other product, the cost is again 319 kJ per mole of SiO2.

## Part (c)

**Question.** The direction of a reaction at fixed temperature and pressure is decided by the Gibbs energy, not the enthalpy. Model each solid as a set of oscillators, three per atom, with one Einstein temperature \(\theta\) per substance. Use the rough values 600 K for SiO2, 300 K for Co, 400 K for CoO and 350 K for Co2Si. Derive the energy and entropy, and estimate \(\Delta G\) at 800 K and 1100 K.

**Answer.** Count the energy of an oscillator from its lowest level, so that the levels are \(nk\theta\) with \(n=0,1,2,\dots\) The lowest-level energy does not depend on temperature. It is already contained in the 298 K data and drops out of any change from there. With \(x=\theta/T\), the partition function is a geometric series:

\[
Z=\sum_{n=0}^{\infty}e^{-nx}=\frac{1}{1-e^{-x}} .
\]

The mean energy is \(-\partial\ln Z/\partial(1/kT)=k\theta/(e^x-1)\). The entropy is the mean energy divided by \(T\), plus \(k\ln Z\). A mole of atoms has \(3N_A\) oscillators, and \(N_Ak=R\), so

\[
u=\frac{3R\theta}{e^{x}-1},\qquad
s=3R\left[\frac{x}{e^{x}-1}-\ln(1-e^{-x})\right].
\]

For solids at atmospheric pressure the difference between energy and enthalpy is negligible here: a volume change of 10 cm³/mol corresponds to \(10^5\ \text{Pa}\times10^{-5}\ \text{m}^3=1\) J/mol.

Let \(\Delta\) mean products minus reactants, each substance weighted by its number of atoms. These numbers are 3 for SiO2, 4 for 4 Co, 4 for 2 CoO and 3 for Co2Si, so there are seven atoms on each side. Then

\[
\Delta H(T)=319\ \text{kJ/mol}+\Delta u(T)-\Delta u(298\ \text{K}),
\qquad \Delta G=\Delta H(T)-T\,\Delta s(T).
\]

The high-temperature limit shows what to expect. For small \(x\),

\[
\frac{x}{e^x-1}\simeq1-\frac{x}{2}+\frac{x^2}{12},\qquad
-\ln(1-e^{-x})\simeq-\ln x+\frac{x}{2}-\frac{x^2}{24}.
\]

The terms in \(x/2\) cancel in the sum, leaving

\[
s\simeq3R\left[1+\ln\frac{T}{\theta}+\frac{\theta^2}{24T^2}\right].
\]

Because the atom numbers on the two sides are equal, the terms \(1+\ln T\) also cancel in the reaction. The limiting entropy change depends on the Einstein temperatures alone:

\[
\Delta s_\infty=3R\left[3\ln\frac{600}{350}+4\ln\frac{300}{400}\right]
=24.94\,(1.617-1.151)\simeq11.6\ \text{J/(mol K)}.
\]

The first term is positive because the atoms of stiff SiO2 are exchanged for those of softer Co2Si. The second is negative because Co is softer than CoO. The two largely cancel.

The full expressions give 10.9 J/(mol K) at 800 K and 11.3 J/(mol K) at 1100 K, approaching the limit from below. The sign of the approach follows from the last term of the expansion: the sum of \(\theta^2\) over atoms is smaller for the products, \(1.01\times10^6\) K², than for the reactants, \(1.44\times10^6\) K².

The model reaction enthalpies are 320.6 and 320.9 kJ/mol, less than 1 % above the 298 K value. At the higher temperature,

\[
\Delta G(1100\ \text{K})=320.9-1100\times0.0113\simeq308.5\ \text{kJ/mol}.
\]

At 800 K the result is about 312 kJ/mol. Heating lowers the Gibbs cost slightly within this model, but does not come near to removing it.

For pure solids \(\Delta G\) does not depend on how far the reaction has gone. If a fraction \(\xi\) of a mole has reacted, the Gibbs energy has changed by \(\xi\,\Delta G\), which for positive \(\Delta G\) is lowest at \(\xi=0\). This argument fails if products dissolve in another phase or leave as gas, because their Gibbs energies then depend on concentration or pressure.

## Part (d)

**Question.** The model has rough parameters and leaves out the magnetic and orbital states of cobalt. Allow for the following at 1100 K, all in the direction that favours reduction: errors of up to 20 % in every Einstein temperature; the 28 states of the free Co2+ ground term; amorphous instead of crystalline oxide, roughly 10 kJ/mol; and an assumed error of 10 kJ/mol in each given formation enthalpy. Does the sign of \(\Delta G\) survive?

**Answer.** *Einstein temperatures.* With \(T_0=298\) K, the thermal contribution of a mole of atoms to its Gibbs energy is \(g=u(T)-u(T_0)-Ts(T)\). Since \(u-Ts=3RT\ln(1-e^{-\theta/T})\), differentiation gives, with \(x_0=\theta/T_0\),

\[
\frac{\partial g}{\partial\theta}
=\frac{3R}{e^{x}-1}
+\frac{3R}{e^{x_0}-1}\left[\frac{x_0e^{x_0}}{e^{x_0}-1}-1\right].
\]

The bracket is positive because \(x_0e^{x_0}/(e^{x_0}-1)=x_0/(1-e^{-x_0})\) and \(1-e^{-x_0}<x_0\). Hence \(g\) rises with \(\theta\). The worst case has all reactants 20 % stiffer and all products 20 % softer.

In the high-temperature limit this raises the entropy change by \(7\times3R\ln(1.2/0.8)\simeq71\) J/(mol K), worth about 78 kJ/mol at 1100 K. The full expressions give 72.5 kJ/mol, since the accompanying rise in \(\Delta H(T)\) and the finite-temperature correction to the entropy offset part of it.

*Magnetic and orbital states of CoO.* The free-ion ground term has spin 3/2 and orbital quantum number 3, hence \(4\times7=28\) states. The entropy of a mole of such ions is at most \(R\ln28\), reached when all states are equally populated. Their energy cannot fall on heating. The Gibbs energy of two moles is therefore lowered by at most

\[
2RT\ln28=2\times8.314\times1100\times3.332\ \text{J/mol}\simeq61.0\ \text{kJ/mol}.
\]

This is a ceiling, not an estimate of the actual effect.

*Magnetic states of metallic Co.* These belong to a reactant. With their heat capacity \(C\ge0\) and their entropy \(S_0\ge0\) at \(T_0\), their contribution to the reactant's Gibbs energy is

\[
\int_{T_0}^{T}C\,dT'-T\left[S_0+\int_{T_0}^{T}\frac{C}{T'}\,dT'\right]
=-TS_0-\int_{T_0}^{T}C\left(\frac{T}{T'}-1\right)dT'\le0 .
\]

Lowering the reactants raises \(\Delta G\), so leaving this term out is cautious.

*Amorphous oxide.* A less stable reactant lies higher in enthalpy, which lowers the cost by roughly 10 kJ/mol.

*Data.* The three formation enthalpies enter with weights 1, 2 and 1. If all errors conspire, they amount to \((1+2+1)\times10=40\) kJ/mol.

Subtracting everything gives

\[
\Delta G_{\text{worst}}\simeq308.5-72.5-61.0-10.0-40.0\simeq125\ \text{kJ/mol}.
\]

The sign survives. Conduction electrons in Co2Si and departures from harmonic vibration are still missing. To reverse the sign on top of all the other margins, they would have to lower \(\Delta G\) by a further 125 kJ/mol. If this came from entropy alone, it would take \(125\,000/1100\simeq114\) J/(mol K), ten times the vibrational entropy change found in part (c).

## Part (e)

**Question.** The oxide is 1.0 nm thick, with a rough density of 2.2 g/cm³ and a molar mass of 60.08 g/mol. Express the cost per area. Compare it with an interface-energy change of roughly 2 J/m², and find the thickness at which the bulk argument loses its force. What follows for a silicide process?

**Answer.** A film of thickness \(t\), density \(\rho\) and molar mass \(M\) contains \(\rho t/M\) moles per area:

\[
\frac{\rho t}{M}=\frac{2200\times10^{-9}}{0.06008}
=3.66\times10^{-5}\ \text{mol/m}^2 .
\]

Multiplication by \(319\times10^3\) J/mol gives an enthalpy cost of 11.7 J/m². With the worst-case Gibbs energy of part (d) the cost is 4.6 J/m². Both exceed 2 J/m², so an interface-energy change of this size would not pay for reducing this film, even if it wholly favoured the products.

The bulk cost is proportional to thickness, whereas the interface term is not. They are equal at

\[
t^*=\frac{\gamma M}{\rho\,\Delta H}
=\frac{2.0\times0.06008}{2200\times319\times10^3}\ \text{m}
\simeq0.17\ \text{nm},
\]

where \(\gamma\) is the interface-energy change. With the worst-case Gibbs energy in place of \(\Delta H\), the thickness is 0.44 nm. These lengths are comparable with the spacing of atoms, where bulk formation enthalpies no longer describe the layer. Counted against the \(6.8\times10^{18}\) atoms per m² of a Si(100) surface, 0.17 nm and 0.44 nm of oxide hold about one and about three monolayers of oxygen. The conclusion therefore applies to a film about 1 nm thick or more, not to the first few monolayers of oxygen.

The parameters resemble a real contact process: an oxide left by exposure to air is roughly 1 nm thick, and cobalt silicide anneals lie roughly between 700 and 1100 K. The argument also assumes a continuous oxide, and in a real film this can fail. Through a pinhole, cobalt meets bare silicon, where forming Co2Si releases 116 kJ per mole. Cobalt might also diffuse through a very thin oxide and react beneath it. Neither route requires the oxide to be reduced, and neither changes the 319 kJ/mol. They change whether silicide appears, and where, which can leave an uneven layer. With excess silicon the final phase may also be richer in silicon than Co2Si, so the silicide term used here describes one possible product only. Likewise, CoO may combine with remaining SiO2 to form a silicate, which would change the oxide term. The silicon may also dissolve in the cobalt instead of forming Co2Si: under 10 nm of cobalt (density 8.9 g/cm³), the silicon from 1 nm of oxide is only about 2.5 % of the metal atoms. In an ideal solution, each factor of ten below the solubility limit lowers the cost by \(RT\ln10\simeq21\) kJ/mol at 1100 K, which is small against the margin of part (d).

The cost per area is that of the reduction step alone. Once the oxide is breached, the rest of the cobalt can form silicide with the substrate, and for a cobalt film thicker than about 2.3 nm this release exceeds 11.7 J/m²; for 10 nm the net enthalpy change is about \(-67\) J/m². That gain comes only after cobalt has reached silicon, and the state with the oxide left intact and all cobalt converted lies lower still, at about \(-88\) J/m². The reduction is therefore an uphill step in the way, not a net cost of the whole process. For a continuous oxide of this thickness, and with CoO and Co2Si as the products, cobalt is not expected to clear the surface by itself. The oxide should then be removed before deposition, or by some other reactant. The same energy balance favours selectivity: cobalt can gain enthalpy by reacting with exposed silicon, while this reaction with neighbouring SiO2 remains uphill. It does not guarantee a smooth film, since a metal layer may still break up on an oxide without reacting with it.

The main input values and results are listed in the numerical output below.

## Table of computed values

```
Coefficients (reactants negative): SiO2 -1, Co -4, CoO +2, Co2Si +1
Formation enthalpy SiO2: -911 kJ/mol
Formation enthalpy Co: 0 kJ/mol
Formation enthalpy CoO: -238 kJ/mol
Formation enthalpy Co2Si: -116 kJ/mol
Reaction enthalpy per mole SiO2: 319 kJ/mol
Same per SiO2 unit: 3.31 eV
SiO2 + 2 Co -> Si + 2 CoO: 435 kJ/mol
2 Co + Si -> Co2Si: -116 kJ/mol
Break-even oxide enthalpy per mole O: -397.5 kJ/mol
CoO lies above break-even by: 159.5 kJ/mol
Atoms on each side: 7
Einstein temperature SiO2 (rough): 600 K
Einstein temperature Co (rough): 300 K
Einstein temperature CoO (rough): 400 K
Einstein temperature Co2Si (rough): 350 K
Model reaction enthalpy at 800 K: 320.6 kJ/mol
Model reaction entropy at 800 K: 10.9 J/(mol K)
Model Gibbs energy at 800 K: 311.8 kJ/mol
Model reaction enthalpy at 1100 K: 320.9 kJ/mol
Model reaction entropy at 1100 K: 11.3 J/(mol K)
Model Gibbs energy at 1100 K: 308.5 kJ/mol
Margins subtracted at 1100 K:
  Einstein temperatures off by 20 %: 72.5 kJ/mol
  magnetic ceiling, 2 Co2+ ions: 61.0 kJ/mol
  amorphous oxide (rough): 10.0 kJ/mol
  assumed error of each enthalpy: 10.0 kJ/mol
  resulting data margin: 40.0 kJ/mol
Gibbs energy after all margins: 125.1 kJ/mol
Oxide density (rough): 2.2 g/cm3
Molar mass SiO2: 60.08 g/mol
Oxide thickness: 1.0 nm
SiO2 per area: 36.6 umol/m2
Enthalpy cost per area: 11.7 J/m2
Gibbs cost per area after all margins: 4.6 J/m2
Interface-energy change (rough): 2.0 J/m2
Thickness where enthalpy cost equals it: 0.17 nm
Same, after all margins: 0.44 nm
```
